# Counting the domains of a commensurate overlayer

**Conventions.** The substrate lattice has primitive vectors $\mathbf a_1,\mathbf a_2$, and the overlayer lattice has primitive vectors

$$\mathbf A_i=\sum_j G_{ij}\,\mathbf a_j ,$$

where $G$ is an integer matrix with $\det G\neq0$. Vectors are written as rows of coefficients, so $(m,n)$ means $m\mathbf a_1+n\mathbf a_2$.

- $S$ is the plane group of the clean substrate, $T_S$ its group of translations, and $P_S$ its point group, that is, the set of point parts of its operations.
- $L$ is one ordered layer on the substrate. $H$ is the group of those operations of $S$ that map $L$ onto itself. It is the plane group of the layer and substrate taken together. $T_H$ and $P_H$ are its translations and its point group.
- The translations $T_H$ are those generated by $\mathbf A_1$ and $\mathbf A_2$.
- A domain is an image $gL$ of the layer under an operation $g$ of $S$. Two images that coincide count as one domain.

## Problem 1. Translational domains

Show that the substrate translations turn $L$ into $|\det G|$ different layers. Check the count by listing lattice points for

$$G=\begin{pmatrix}2&1\\-1&2\end{pmatrix}.$$

**Solution.** Shifts $\mathbf t$ and $\mathbf t'$ from $T_S$ give the same layer if and only if $\mathbf t-\mathbf t'$ maps $L$ onto itself, which means $\mathbf t-\mathbf t'\in T_H$. The number of different layers is therefore the number of classes of $T_S$ modulo $T_H$, the index $[T_S:T_H]$.

Take the half-open overlayer cell, the points $x\mathbf A_1+y\mathbf A_2$ with $0\le x<1$ and $0\le y<1$. Every substrate lattice point can be brought into this cell by one and only one translation of $T_H$. The cell thus holds one member of each class. Let their number be $m$.

Attach one substrate cell, of area $A_S$, to each of these $m$ points. The translations $T_H$ carry the $m$ points to all substrate lattice points, each reached once, so they carry the $m$ cells over the whole plane without overlap. The $m$ cells together therefore have the area of one overlayer cell:

$$m\,A_S=|\det G|\,A_S\quad\Rightarrow\quad [T_S:T_H]=|\det G| .$$

For the example, the point $(m,n)$ has the overlayer coordinates

$$x=\frac{2m+n}{5},\qquad y=\frac{-m+2n}{5}.$$

Both lie in the range from 0 (included) to 1 (excluded) for $(0,0)$, $(0,1)$, $(0,2)$, $(1,1)$ and $(1,2)$. These are 5 points, and $\det G=2\cdot2-1\cdot(-1)=5$.

## Problem 2. The total number of domains

Show that the total number of domains is the index of $H$ in $S$, and that

$$N=[S:H]=|\det G|\,\frac{|P_S|}{|P_H|}.$$

**Solution.** Two operations $g,g'$ of $S$ give the same domain if and only if $g^{-1}g'L=L$, that is, if $g^{-1}g'\in H$. This is the condition for $g$ and $g'$ to lie in the same left coset of $H$. Domains and cosets correspond one to one, so $N=[S:H]$.

Both groups are infinite, but the index follows from a comparison through $T_H$, which is contained in $H$ and in $T_S$. Two operations of $S$ with the same point part differ by a translation of $T_S$, hence $[S:T_S]=|P_S|$. In the same way $[H:T_H]=|P_H|$. Indices multiply along a chain of subgroups, and there are two chains from $S$ down to $T_H$:

$$[S:T_H]=[S:T_S]\,[T_S:T_H]=|P_S|\,|\det G| ,$$

$$[S:T_H]=[S:H]\,[H:T_H]=N\,|P_H| .$$

Equating the two right-hand sides gives the stated formula.

## Problem 3. Orientational domains

Domains that differ by a substrate translation are said to have the same orientation. Show that each orientation comprises $|\det G|$ domains and that the number of orientations is $|P_S|/|P_H|$.

**Solution.** Consider the domain $gL$. A translation $\mathbf t$ of $T_S$ leaves it unchanged if and only if $g^{-1}\mathbf t g$ belongs to $T_H$. The translations that preserve $gL$ thus form the group $gT_Hg^{-1}$.

Conjugation by $g$ maps $T_S$ onto itself, because $g$ is a symmetry operation of the substrate. It therefore preserves the index:

$$[T_S:gT_Hg^{-1}]=[T_S:T_H]=|\det G| .$$

By the argument of Problem 1, the translations turn $gL$ into $|\det G|$ different domains. Every orientation has this same number of members, so the number of orientations is

$$N_{\rm or}=\frac{N}{|\det G|}=\frac{|P_S|}{|P_H|}.$$

The group $P_H$ belongs to the layer on its substrate. A symmetry of the isolated layer counts if an operation of $S$ realises it. Problem 5 turns on this point.

## Problem 4. The lattice of p(2×1)-O on W(110)

The substrate is modelled as the ideally terminated (110) face of a body-centred cubic crystal with cubic lattice parameter $a$. With $x$ along $[001]$ and $y$ along $[1\bar10]$,

$$\mathbf a_1=\frac a2(1,\sqrt2),\qquad \mathbf a_2=\frac a2(-1,\sqrt2)$$

in Cartesian components. Its plane group is $c2mm$, with $P_S=\{E,C_2,m_x,m_y\}$, where $m_x$ reverses $x$ and $m_y$ reverses $y$. The symbol p(2×1) refers to these primitive vectors, so

$$G=\begin{pmatrix}2&0\\0&1\end{pmatrix}.$$

Find the number of translational domains per orientation, and decide which operations of $P_S$ preserve the overlayer lattice.

**Solution.** Since $\det G=2$, each orientation has 2 translational domains. The two are called antiphase domains of each other. For the lattice with basis $2\mathbf a_1,\mathbf a_2$ they differ by the shift $\mathbf a_1$.

The mirror $m_x$ exchanges $\mathbf a_1$ and $\mathbf a_2$. The mirror $m_y$ takes $\mathbf a_1$ to $-\mathbf a_2$ and $\mathbf a_2$ to $-\mathbf a_1$. On the substrate basis the four operations are therefore

$$M(E)=\mathbb 1,\quad M(C_2)=-\mathbb 1,\quad M(m_x)=X,\quad M(m_y)=-X,\qquad X=\begin{pmatrix}0&1\\1&0\end{pmatrix}.$$

An operation changes the overlayer basis from $G$ to $GM$. The new vectors, expressed in the old ones, have the coefficients $GMG^{-1}$. The determinant of this matrix is $\pm1$, so the lattice is preserved if and only if its entries are integers. For $E$ and $C_2$ the matrix is $\pm\mathbb 1$. For the mirrors it is

$$\pm\,GXG^{-1}=\pm\begin{pmatrix}0&2\\1/2&0\end{pmatrix},$$

which has a non-integer entry. The mirrors thus produce a second lattice, with basis $\mathbf a_1,2\mathbf a_2$.

Call the original lattice A and the new one B. In A the oxygen atoms form chains parallel to $\mathbf a_2$ with spacing $|\mathbf a_2|$. In B the chains are parallel to $\mathbf a_1$. The angle between the two chain directions follows from

$$\cos\gamma=\frac{\mathbf a_1\cdot\mathbf a_2}{|\mathbf a_1||\mathbf a_2|}=\frac{a^2/4}{3a^2/4}=\frac13,$$

which gives $\gamma=$ 70.5°.

The point part of every operation in $H$ must map $T_H$ onto itself. The mirrors are thereby excluded from $P_H$, and $|P_H|$ is 2 or 1, depending on whether $C_2$ survives.

## Problem 5. The adsorption site decides between two counts

Let the layer have one oxygen atom per overlayer cell, at

$$\boldsymbol\tau=\left(\tfrac12+s\right)(\mathbf a_1+\mathbf a_2),$$

measured from a tungsten atom of the top layer. The substrate atoms keep their ideal positions. Two assumed sites are to be compared:

1. the centred site, $s=0$;
2. the three-coordinated site, which is equidistant in projection from the atoms at $\mathbf a_1$, $\mathbf a_2$ and $\mathbf a_1+\mathbf a_2$.

Find $s$ for the second site, and count the domains for both.

**Solution.** The projected site has Cartesian coordinates $\left(0,\sqrt2\,a(\tfrac12+s)\right)$. Its squared distance from $\mathbf a_1$, and equally from $\mathbf a_2$, is $a^2(\tfrac14+2s^2)$. Its squared distance from $\mathbf a_1+\mathbf a_2$ is $2a^2(\tfrac12-s)^2$. Equality requires

$$\tfrac14+2s^2=\tfrac12-2s+2s^2\quad\Rightarrow\quad s=\tfrac18 .$$

The common projected distance is $3a/(4\sqrt2)=$ 0.530 $a$.

The operations of $S$ with point part $C_2$ are $\mathbf r\to-\mathbf r+\mathbf t$ with $\mathbf t\in T_S$. Such an operation preserves the overlayer lattice. It preserves the layer itself if $-\boldsymbol\tau+\mathbf t$ is again an oxygen position, that is, if $\mathbf t\in2\boldsymbol\tau+T_H$. Because $T_H$ is contained in $T_S$, a suitable $\mathbf t$ exists if and only if

$$2\boldsymbol\tau=(1+2s)(\mathbf a_1+\mathbf a_2)\in T_S ,$$

which means that $2s$ is an integer.

*Centred site.* Here $2s=0$, so $C_2$ survives and $H$ is $p2$ with $|P_H|=2$.

*Three-coordinated site.* Here $2s=\tfrac14$, so $C_2$ is lost and $H$ is $p1$ with $|P_H|=1$. The isolated oxygen layer still has twofold axes, but none of them coincides with a twofold axis of the substrate.

| Assumed site | $H$ | Orientations $\lvert P_S\rvert/\lvert P_H\rvert$ | Translational domains per orientation | Total $N$ |
|---|---|---|---|---|
| centred | $p2$ | 2 | 2 | 4 |
| three-coordinated | $p1$ | 4 | 2 | 8 |

The four orientations of the second case can be listed explicitly. Up to a substrate translation, the oxygen atom sits at $(\tfrac58,\tfrac58)$ or at $(\tfrac38,\tfrac38)$, and each position occurs with lattice A and with lattice B.

## Problem 6. Diffraction from many domains

Use single scattering, with the amplitude of a scatterer at $\mathbf r$ proportional to $e^{-i\mathbf g\cdot\mathbf r}$. Let the surface consist of parallel stripes of equal width $D$, each a single domain, in a sequence that repeats periodically. Stripe $j$ has a uniform amplitude $F_j$ per unit area for the beam considered.

The transfer width $w\le D$ is modelled as a window across the stripes. Amplitudes are averaged within a window, and intensities are averaged over all window positions with equal weight. Find the mean intensity, and show when it becomes the incoherent sum over domains.

**Solution.** A window contains a wall with probability $w/D$, and it contains at most one. Without a wall, its intensity is $|F_j|^2$. With a wall between stripes $j$ and $j+1$, a fraction $u$ of the window lies in stripe $j$, and $u$ is uniformly distributed from 0 to 1. The average intensity of such windows is

$$\int_0^1|uF_j+(1-u)F_{j+1}|^2du=\tfrac13\left(|F_j|^2+|F_{j+1}|^2+\mathrm{Re}\,F_j^*F_{j+1}\right).$$

Let $\langle\dots\rangle$ denote the average over the stripes of one period. Since $\langle|F_{j+1}|^2\rangle=\langle|F_j|^2\rangle$, the right-hand side averages to $\langle|F_j|^2\rangle-\tfrac16\langle|F_{j+1}-F_j|^2\rangle$. Weighting the two kinds of window gives

$$I=\langle|F_j|^2\rangle-\frac{w}{6D}\,\langle|F_{j+1}-F_j|^2\rangle .$$

For $D/w\to\infty$ the second term vanishes. What remains is the incoherent sum $I=\sum_d p_d|F_d|^2$, in which $p_d$ is the area fraction of domain $d$.

A shift of a domain by $\mathbf t$ multiplies its amplitude by $e^{-i\mathbf g\cdot\mathbf t}$ and leaves $|F_d|^2$ unchanged. In the incoherent sum, translational domains of one orientation therefore contribute equal patterns, and the sum reduces to a sum over orientations.

## Problem 7. The complete result for p(2×1)-O on W(110)

Take the centred site of Problem 5 and the stripe model of Problem 6. The four domains are A, its antiphase partner A′, B, and its antiphase partner B′, in the repeating order A, A′, B, B′. The assumed widths are $w=$ 12 nm and $D=$ 150 nm.

(a) Where do the extra beams lie?
(b) What is the intensity of the beam $(\tfrac12,0)$, relative to that of a surface covered by domain A alone?
(c) Can the half-order beams tell 4 domains from 8 in the incoherent limit?

**Solution.** (a) Let $\mathbf b_1,\mathbf b_2$ be the reciprocal vectors with $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$, and let $(h,k)$ denote $h\mathbf b_1+k\mathbf b_2$. Lattice A diffracts where $\mathbf g\cdot\mathbf A_i$ is a multiple of $2\pi$, that is, where $2h$ and $k$ are integers. Lattice B diffracts where $h$ and $2k$ are integers. The extra beams of A are $(n+\tfrac12,m)$ and those of B are $(n,m+\tfrac12)$, with integers $n,m$. No beam appears at $(\tfrac12,\tfrac12)$, because neither condition admits it.

(b) At $(\tfrac12,0)$ the shift $\mathbf a_1$ between A and A′ gives the factor $e^{-i\pi}=-1$. Lattice B has no beam there. Apart from a common factor, the amplitudes in the order A, A′, B, B′ are

$$F=1,\,-1,\,0,\,0 .$$

Hence $\langle|F_j|^2\rangle=\tfrac12$. The squared differences between neighbours, including the step from B′ back to A, are $4,1,0,1$, with mean $\tfrac32$. The formula of Problem 6 gives

$$I=\frac12-\frac{w}{4D}=\frac12\left(1-\frac{w}{2D}\right).$$

With the assumed widths, $I=$ 0.480, against $\tfrac12$ for the incoherent sum. The ratio of the two is 0.960. For $D=w$ the ratio falls to $\tfrac12$. The beam $(0,\tfrac12)$ has the same intensity, since its amplitudes $0,0,1,-1$ are the same sequence shifted by two stripes.

(c) They cannot, within single scattering and with equal area fractions. The ideal substrate contributes nothing to half-order beams, and the one oxygen atom per cell gives an amplitude whose modulus does not depend on $\boldsymbol\tau$. For the three-coordinated site, 4 of the 8 domains have lattice A, so the incoherent intensity at $(\tfrac12,0)$ is again $\tfrac12$. The beam positions are also the same.

**Result.** For p(2×1)-O on the model W(110) surface,

$$N=|\det G|\,\frac{|P_S|}{|P_H|}=2\cdot\frac42=4\ \text{(centred site)},\qquad N=2\cdot\frac41=8\ \text{(three-coordinated site)}.$$

In both cases the incoherent pattern is the superposition of the patterns of lattices A and B.